# Relative energy of two metal/GaAs terminations across the arsenic chemical-potential range

## Problem

A first-principles study of a metal contact on GaAs(001) compares an abrupt As-terminated interface A with an abrupt Ga-terminated interface B. Per interface cell, A holds one excess arsenic atom more than B. The energy released when GaAs forms from solid gallium and solid arsenic fixes its formation enthalpy at $\Delta H_f=-0.74$ eV per formula unit.

(a) Define the interface energy $\gamma$ per cell for a periodic supercell, and state what "excess arsenic" must mean if $\gamma$ is not to depend on the slab thickness.

(b) Find the allowed range of the arsenic chemical potential, and show that $D=\gamma_A-\gamma_B$ changes by 0.74 eV in magnitude across it. Give the sign.

(c) Evaluate $\gamma_A$, $\gamma_B$ and $D$ at both limits for the model below. Where does the stable termination change?

(d) Obtain $D$ at both limits again without using chemical potentials.

(e) How do metal compounds, temperature and the arsenic pressure modify the result?

**Model data.** The energy is a sum over atomic layers in a 1×1 cell. Each pair of adjacent layers contributes, in eV per cell, $-3.27$ (Ga–As), $-2.0$ (M–M), $-2.0$ (M–As) or $-1.8$ (M–Ga). A metal layer M has two atoms and a further in-layer energy of $-4.8$ eV. Solid Ga and solid As have energies $E_{\rm Ga}=-2.80$ eV and $E_{\rm As}=-3.00$ eV per atom. The periodic supercells are

- A: 9 GaAs layers with As at both ends, and 5 metal layers, giving (Ga, As, M) = (4, 5, 10) atoms;
- B: 13 GaAs layers with Ga at both ends, and 7 metal layers, giving (7, 6, 14) atoms.

The cell has the geometry of Al/GaAs(001), with the lattice constant set to $a=0.565$ nm in the model. The energies are round model parameters, not first-principles results for that contact.

## Solution

### (a) Interface energy and excess

The interface can exchange atoms with reservoirs, so terminations of different composition are compared through a grand potential. Each atom taken from a reservoir is charged at its chemical potential $\mu$. At zero temperature and negligible pressure, a supercell of energy $E$ with two equivalent interfaces gives

$$\gamma=\tfrac12\left(E-N_{\rm Ga}\mu_{\rm Ga}-N_{\rm As}\mu_{\rm As}-N_M\mu_M\right). \qquad (1)$$

The factor $\tfrac12$ is there because a periodic supercell contains two interfaces. If they were inequivalent, (1) would give their mean. In a real supercell, two different barrier heights also put an electric field across the semiconductor, which adds a small energy that depends on the slab thickness.

The thick metal film is itself the metal reservoir, so $\mu_M=E_M$, the energy per atom of bulk metal. If the film is strained to match the semiconductor, $E_M$ must refer to bulk metal with the same strain; otherwise $\gamma$ would depend on the metal thickness. For the semiconductor, lengthen the slab by one Ga–As unit. If its interior is already bulk-like, $E$ grows by the bulk energy $E_{\rm GaAs}$, and

$$\delta\gamma=\tfrac12\left(E_{\rm GaAs}-\mu_{\rm Ga}-\mu_{\rm As}\right).$$

An interface property cannot depend on the amount of bulk material behind it. This requires

$$\mu_{\rm Ga}+\mu_{\rm As}=E_{\rm GaAs}, \qquad (2)$$

which is also the condition for equilibrium with bulk GaAs. One chemical potential remains free. Inserting $\mu_{\rm Ga}=E_{\rm GaAs}-\mu_{\rm As}$ in (1),

$$\gamma=\tfrac12\left[E-N_{\rm Ga}E_{\rm GaAs}+N_{\rm Ga}\mu_{\rm As}-N_{\rm As}\mu_{\rm As}-N_ME_M\right],$$

and collecting the terms in $\mu_{\rm As}$,

$$\gamma=\tfrac12\left(E-N_{\rm Ga}E_{\rm GaAs}-N_ME_M\right)-x\,\mu_{\rm As},\qquad x=\tfrac12\left(N_{\rm As}-N_{\rm Ga}\right). \qquad (3)$$

The excess per interface is therefore $x$: arsenic atoms minus gallium atoms, divided by the number of interfaces. Arsenic atoms that have a gallium partner belong to bulk GaAs and do not count.

For the two supercells,

$$x_A=\tfrac12(5-4)=+\tfrac12,\qquad x_B=\tfrac12(6-7)=-\tfrac12,\qquad x_A-x_B=1.$$

The abrupt terminations thus differ by one excess arsenic atom per 1×1 cell, although neither has a whole excess atom of its own. The raw arsenic count would give $\tfrac12(5-6)=-\tfrac12$, with the wrong sign, because slab B is thicker.

### (b) Allowed range and change of $D$

Measure the arsenic chemical potential from solid arsenic, $\Delta\mu=\mu_{\rm As}-E_{\rm As}$.

*Upper limit.* If $\mu_{\rm As}$ exceeded $E_{\rm As}$, the system would lower its energy by precipitating solid arsenic. Hence $\Delta\mu\le0$. Equality is the As-rich limit.

*Lower limit.* Solid gallium must not precipitate either, so $\mu_{\rm Ga}\le E_{\rm Ga}$. With (2) this becomes

$$E_{\rm GaAs}-\mu_{\rm As}\le E_{\rm Ga}\quad\Rightarrow\quad \mu_{\rm As}\ge E_{\rm GaAs}-E_{\rm Ga}.$$

Subtracting $E_{\rm As}$ from both sides produces the formation enthalpy,

$$\Delta\mu\ge E_{\rm GaAs}-E_{\rm Ga}-E_{\rm As}=\Delta H_f.$$

The allowed range is therefore

$$\Delta H_f\le\Delta\mu\le0, \qquad (4)$$

with width $|\Delta H_f|=0.74$ eV. It assumes that GaAs, solid Ga and solid As are the competing phases. Compounds of the metal are treated in (e).

*Change of $D$.* The brackets in (3) contain total energies of fixed structures and do not depend on $\mu_{\rm As}$. Subtracting (3) for B from (3) for A gives

$$\frac{dD}{d\mu_{\rm As}}=-(x_A-x_B)=-1,\qquad D(\Delta\mu)=D(0)-\Delta\mu. \qquad (5)$$

Going from the As-poor to the As-rich limit,

$$D(0)-D(\Delta H_f)=D(0)-\left[D(0)-\Delta H_f\right]=\Delta H_f=-0.74\ \text{eV per cell}. \qquad (6)$$

This is the required result. The sign means that the arsenic-richer termination A gains 0.74 eV relative to B when arsenic becomes plentiful: its additional atom costs 0.74 eV less to supply. The bonding at the interface enters only through $D(0)$, which also contains bulk energies, and it drops out of the change.

For a general difference in excess, the same steps give $(x_A-x_B)\,\Delta H_f$. Two reconstructed terminations that differ by half an atom per 1×1 cell would shift by 0.37 eV per cell. If the excesses are equal, $D$ is constant across the range.

### (c) Numbers for the model

The bulk energies follow from periodic stacks. In GaAs, one Ga and one As layer have two Ga–As contacts per repeat. In the metal, each layer has its in-layer energy and one contact per repeat, shared by two atoms:

$$E_{\rm GaAs}=2(-3.27)=-6.54\ \text{eV},\qquad E_M=\tfrac12(-4.8-2.0)=-3.40\ \text{eV}.$$

This reproduces $\Delta H_f=-6.54+2.80+3.00=-0.74$ eV.

Supercell A has 8 Ga–As contacts, 2 M–As contacts, 4 M–M contacts and 5 metal layers:

$$E_A=8(-3.27)+2(-2.0)+4(-2.0)+5(-4.8)=-62.16\ \text{eV}.$$

Supercell B has 12 Ga–As contacts, 2 M–Ga contacts, 6 M–M contacts and 7 metal layers:

$$E_B=12(-3.27)+2(-1.8)+6(-2.0)+7(-4.8)=-88.44\ \text{eV}.$$

*As-rich limit.* Here $\mu_{\rm As}=-3.00$ eV and $\mu_{\rm Ga}=-6.54+3.00=-3.54$ eV. Equation (1) gives

$$\gamma_A=\tfrac12\left[-62.16+4(3.54)+5(3.00)+10(3.40)\right]=0.50\ \text{eV},$$

$$\gamma_B=\tfrac12\left[-88.44+7(3.54)+6(3.00)+14(3.40)\right]=0.97\ \text{eV},$$

so $D=-0.47$ eV, and the As termination is stable.

*As-poor limit.* Here $\mu_{\rm Ga}=-2.80$ eV and $\mu_{\rm As}=-6.54+2.80=-3.74$ eV. Then

$$\gamma_A=\tfrac12\left[-62.16+4(2.80)+5(3.74)+10(3.40)\right]=0.87\ \text{eV},$$

$$\gamma_B=\tfrac12\left[-88.44+7(2.80)+6(3.74)+14(3.40)\right]=0.60\ \text{eV},$$

so $D=+0.27$ eV, and the Ga termination is stable.

The change is $-0.47-0.27=-0.74$ eV, as (6) requires. It is shared equally: $\gamma_A$ falls by 0.37 eV and $\gamma_B$ rises by 0.37 eV, because the excesses are $+\tfrac12$ and $-\tfrac12$.

The two lines cross where $D(0)-\Delta\mu=0$, at $\Delta\mu=-0.47$ eV. The As termination is stable above this value and the Ga termination below it. A crossing inside the range is a property of these parameters. It requires $\Delta H_f<D(0)<0$; otherwise one termination is stable throughout.

The cell area is $a^2/2\approx0.16$ nm². Dividing the change by it gives $-0.74$ J/m². The number is the same as in eV per cell because 1 eV per 0.16 nm² happens to be close to 1 J/m².

The unequal slabs also show why both species must be counted. Per interface, A contains half an arsenic atom and 1.5 gallium atoms fewer than B. From As-poor to As-rich, $\mu_{\rm As}$ rises by 0.74 eV and $\mu_{\rm Ga}$ falls by 0.74 eV. The two contributions to the change of $D$ are

$$-(-0.5)(0.74)-(-1.5)(-0.74)=0.37-1.11=-0.74\ \text{eV}.$$

The arsenic term alone would have the wrong sign and half the size.

### (d) The same result from closed systems

Put each supercell in a closed box with a fixed total number of atoms, and let the atoms outside the supercell form the bulk phases of lowest energy. Since forming GaAs releases 0.74 eV per unit, as much GaAs forms as the scarcer element allows. The remainder is elemental.

*Arsenic in excess.* Take 40 Ga, 60 As and 200 M in total.

- Beside A there remain 36 Ga, 55 As and 190 M, which form 36 GaAs, 19 As and 190 M.
- Beside B there remain 33 Ga, 54 As and 186 M, which form 33 GaAs, 21 As and 186 M.

Besides the supercell energies, the total for A contains three GaAs units and four metal atoms more than the total for B, and two solid As atoms fewer. Dividing by the two interfaces,

$$D=\tfrac12\left[(-62.16+88.44)+3(-6.54)-2(-3.00)+4(-3.40)\right]=-0.47\ \text{eV}.$$

*Gallium in excess.* Take 60 Ga, 40 As and 200 M.

- Beside A there form 35 GaAs, 21 Ga and 190 M.
- Beside B there form 34 GaAs, 19 Ga and 186 M.

Hence

$$D=\tfrac12\left[(-62.16+88.44)+(-6.54)+2(-2.80)+4(-3.40)\right]=+0.27\ \text{eV}.$$

Both values agree with part (c), and no chemical potential has entered. Subtracting the second bracket from the first removes the supercells and the metal:

$$\tfrac12\left[2E_{\rm GaAs}-2E_{\rm As}-2E_{\rm Ga}\right]=\Delta H_f.$$

This shows the origin of the 0.74 eV. With arsenic in excess, the additional atom of termination A comes from solid arsenic. With gallium in excess, no solid arsenic exists, so a GaAs unit must be broken up and its gallium left as solid metal. That costs $|\Delta H_f|$ more.

### (e) What modifies the range

**Compounds of the metal.** Suppose the metal can form MAs and MGa, with formation enthalpies $H_1$ and $H_2$ per formula unit, both negative. With $\mu_M=E_M$, MAs does not form if $\mu_M+\mu_{\rm As}\le E_{\rm MAs}$, which is $\Delta\mu\le H_1$. Likewise MGa does not form if $\mu_{\rm Ga}-E_{\rm Ga}\le H_2$. From (2), $\mu_{\rm Ga}-E_{\rm Ga}=\Delta H_f-\Delta\mu$, so the window is

$$\Delta H_f-H_2\le\Delta\mu\le H_1,\qquad \text{width}=H_1+H_2-\Delta H_f. \qquad (7)$$

This width is the energy cost of the reaction 2M + GaAs → MAs + MGa. When that reaction releases energy, the window is empty and the metal is not in equilibrium with GaAs.

For a moderately reactive model metal with $H_1=-0.30$ eV and $H_2=-0.20$ eV, the window runs from $-0.54$ to $-0.30$ eV. Its width is 0.24 eV, and $D$ changes by that amount instead of 0.74 eV. The slope in (5) is unaffected; what shrinks is the interval over which it acts.

**Temperature.** At finite temperature the energies in (4) become free energies. If both interface structures stay fixed, their own vibrational free energies at a given temperature are the same at the two limits and cancel from the change of $D$. The formation free energy of GaAs then replaces $\Delta H_f$ in (6).

In the Debye model the free energy per atom is

$$F(\theta,T)=9\int_0^1x^2\left[\tfrac12k\theta x+kT\ln\left(1-e^{-\theta x/T}\right)\right]dx,$$

where $\theta$ is the Debye temperature and $x$ is here the frequency divided by the cutoff. With rough values of 340 K for GaAs, 320 K for Ga and 280 K for As, the combination $2F_{\rm GaAs}-F_{\rm Ga}-F_{\rm As}$ is $+0.021$ eV at 300 K and $+0.053$ eV at 800 K. It is positive because the compound is stiffer than the elements and has less vibrational entropy.

At 800 K gallium is liquid. With a rough latent heat $L=0.06$ eV per atom, a melting temperature $T_m\approx300$ K, and equal heat capacities assumed for liquid and solid, the liquid lies below the solid in free energy by

$$L\left(\frac{T}{T_m}-1\right)=0.06\left(\frac{800}{300}-1\right)\approx0.10\ \text{eV}.$$

This makes gallium easier to precipitate and raises the lower limit of $\Delta\mu$. With these rough inputs the width becomes $0.74-0.02=0.72$ eV at 300 K and $0.74-0.05-0.10=0.59$ eV at 800 K. The narrowing with temperature is the point here; the values themselves are rough and underestimate it. These Debye temperatures give a formation entropy of about $-6$ J/(mol K), half the roughly $-12$ J/(mol K) implied by tabulated standard entropies. Tabulated data give widths near 0.70 eV at 300 K and 0.53 eV at 800 K. The pressure–volume term at 1 atm, about $3\times10^{-5}$ eV per GaAs unit, is negligible.

**Arsenic pressure.** The range says what equilibrium permits, not which point a process reaches. In equilibrium with As₄ vapour, $\mu_{\rm As}$ is one quarter of the chemical potential of the molecule. For an ideal gas, measured from solid arsenic at the same temperature,

$$\Delta\mu=\frac{kT}{4}\ln\frac{p}{p_{\rm sat}}.$$

The saturation pressure follows from a rough sublimation energy of 1.5 eV per As₄ and a rough sublimation temperature of 890 K at 760 Torr:

$$p_{\rm sat}=760\,\exp\left[-\frac{1.5\ \text{eV}}{k}\left(\frac1{800\ \text{K}}-\frac1{890\ \text{K}}\right)\right]\text{Torr}\approx84\ \text{Torr}.$$

An As₄ partial pressure of $10^{-5}$ Torr then gives $\Delta\mu\approx-0.27$ eV at 800 K. If part of the vapour is As₂, the As₄ partial pressure is below the total pressure, and it is the partial pressure that enters here. With the static interface energies, $D\approx-0.47+0.27=-0.20$ eV. The As termination remains stable in this model, but by less than half of its As-rich advantage. The static value neglects the temperature dependence of $D(0)$ itself. If the Ga and As atoms of both slabs vibrated as in bulk GaAs, $D(0)$ would rise by about $3kT\ln(340/280)\approx0.04$ eV at 800 K, giving $D\approx-0.16$ eV. The estimate presumes equilibrium between vapour and interface, which a buried contact need not reach.

**Comparison with Al/GaAs(001).** The formation enthalpy, lattice constant and cell geometry are in the regime of this contact; the interface energies and the crossing point are not predictions for it. One assumption that fails in the real system is the absence of metal compounds. With a rough formation enthalpy of $-1.2$ eV for AlAs, the reaction Al + GaAs → AlAs + Ga has energy $-1.2+0.74=-0.46$ eV. Avoiding AlAs would require $\Delta\mu\le-1.2$ eV, below the lower limit of $-0.74$ eV, so full equilibrium leaves no window at all. An abrupt Al/GaAs contact is therefore not in full equilibrium, and the 0.74 eV change applies to it only if AlAs formation is kinetically suppressed by both routes: the exchange reaction with GaAs and, towards the As-rich limit, the direct reaction Al + As → AlAs.

**Use with calculated energies.** In a first-principles study, $E_{\rm GaAs}$, $E_{\rm Ga}$, $E_{\rm As}$ and the supercell energies should come from the same functional and comparable numerical settings. The width is then the calculated $|\Delta H_f|$, and by (6) any error in it passes in full to the change of $D$. If the calculation does not give $-0.74$ eV, its plotted range will not be 0.74 eV wide, although the slope remains $-1$.

The computed values are collected in the numerical output below.

## Numbers as computed

```
Energy of solid Ga per atom (input): -2.800 eV
Energy of solid As per atom (input): -3.000 eV
Energy of bulk GaAs per formula unit: -6.540 eV
Energy of bulk metal per atom: -3.400 eV
Formation enthalpy of GaAs: -0.740 eV
Layer-bond inputs, eV per cell: Ga-As -3.27  M-M -2.0  M-As -2.0  M-Ga -1.8  M in-layer -4.8
As-terminated supercell, atoms Ga, As, M: [4, 5, 10]
Ga-terminated supercell, atoms Ga, As, M: [7, 6, 14]
As-terminated supercell energy: -62.160 eV
Ga-terminated supercell energy: -88.440 eV
Excess As per interface, As-terminated: 0.5 atoms
Excess As per interface, Ga-terminated: -0.5 atoms
Raw As count difference per interface: -0.5 atoms
dmu at As-rich limit: 0.000 eV
dmu at As-poor limit: -0.740 eV
gamma As-terminated, As-rich, per cell: 0.500 eV
gamma Ga-terminated, As-rich, per cell: 0.970 eV
gamma As-terminated, As-poor, per cell: 0.870 eV
gamma Ga-terminated, As-poor, per cell: 0.600 eV
D As-rich, closed system, per cell: -0.470 eV
D As-poor, closed system, per cell: 0.270 eV
Change of D, As-poor to As-rich, per cell: -0.740 eV
Slope dD/dmu_As: -1.000 (dimensionless)
Crossing of the two terminations at dmu: -0.470 eV
GaAs lattice constant (rough input): 0.565 nm
Area of 1x1 cell: 0.1596 nm^2
Change of D per area: -0.74 J/m^2
Model metal: formation enthalpy of MAs (input): -0.30 eV
Model metal: formation enthalpy of MGa (input): -0.20 eV
Model metal: reduced width of range: 0.240 eV
AlAs formation enthalpy (rough input): -1.2 eV
Al + GaAs -> AlAs + Ga reaction energy: -0.46 eV
Debye temperatures (rough inputs), K: {'GaAs': 340.0, 'Ga': 320.0, 'As': 280.0}
Vibrational reduction of width at 300 K: 0.021 eV
Vibrational reduction of width at 800 K: 0.053 eV
Latent heat of Ga per atom (rough input): 0.06 eV
Melting temperature of Ga (rough input): 303 K
Reduction of width by liquid Ga at 800 K: 0.098 eV
Width of range at 300 K: 0.72 eV
Width of range at 800 K: 0.59 eV
Sublimation energy per As4 (rough input): 1.5 eV
Sublimation temperature at 760 Torr (rough input): 890 K
As4 saturation pressure at 800 K (rough): 84 Torr
As4 chamber pressure (input): 1e-05 Torr
dmu at chamber pressure and 800 K: -0.27 eV
D at that dmu, static interface energies: -0.20 eV
Pressure-volume term at 1 atm per GaAs: 2.9e-05 eV
```
